# Which thermal carriers can have band transport? A mobility estimate

## Problem

Carriers of charge magnitude $e$ and effective mass $m$ move in a wide, nearly parabolic band at temperature $T$. They are dilute enough to follow Maxwell–Boltzmann statistics. Collisions occur at random with mean interval $\tau$, and each one randomizes the direction of motion.

(a) How long must $\tau$ be for a thermal carrier to have a usefully defined energy between collisions?

(b) What mobility does this require? Evaluate it for the free electron mass $m_0$ at 300 K.

(c) How sharp is the dividing line?

(d) Apply the estimate to electrons in lightly doped silicon, and then classify several other materials.

## Solution

### (a) The lifetime

Let a state of energy $E_0$ survive without a collision with probability $e^{-t/\tau}$. Probability is the square of an amplitude, so the amplitude decays half as fast:

$$a(t)=e^{-iE_0t/\hbar}\,e^{-t/2\tau},\qquad t>0 .$$

Its energy content is the real part of its Fourier integral:

$$\mathrm{Re}\int_0^\infty e^{iEt/\hbar}a(t)\,dt
=\mathrm{Re}\,\frac{1}{1/2\tau-i(E-E_0)/\hbar}
=\frac{1/2\tau}{(1/2\tau)^2+(E-E_0)^2/\hbar^2}.$$

This falls to half its maximum at $E-E_0=\pm\hbar/2\tau$. The full width of the level is therefore $\hbar/\tau$.

The Boltzmann description gives each carrier an energy, and from it a velocity and a thermal weight $e^{-E/kT}$. That weight changes substantially over an energy $kT$. If the level is broader than $kT$, the description no longer says which part of the thermal distribution the carrier belongs to. Self-consistency thus asks for

$$\frac{\hbar}{\tau}<kT,\qquad\text{or}\qquad \tau>\frac{\hbar}{kT}.$$

At 300 K, $kT=25.85$ meV and $\hbar/kT=25.5$ fs.

### (b) The mobility

In a field $F$ a carrier gains velocity at the rate $eF/m$. A collision resets its mean velocity to zero. For random collisions, the time elapsed since the last one has the distribution $e^{-t/\tau}/\tau$, whose mean is $\tau$. The drift speed and mobility are therefore

$$v_d=\frac{eF\tau}{m},\qquad \mu=\frac{v_d}{F}=\frac{e\tau}{m}.$$

Inserting the shortest acceptable time gives

$$\boxed{\mu>\mu_{\min}=\frac{e\hbar}{m\,kT}}$$

For $m=m_0$ at 300 K, $\mu_{\min}=1.34\times10^4$ cm²/(statV s) in Gaussian units. Since 1 statV is 299.8 V, this is 44.8 cm²/Vs. For other cases,

$$\mu_{\min}\approx 45\ \frac{\mathrm{cm^2}}{\mathrm{V\,s}}\;\frac{m_0}{m}\;\frac{300\ \mathrm K}{T}.$$

A light carrier needs a higher mobility to pass, because the same lifetime gives it a larger mobility. This is a condition for trusting the band picture. It does not forbid smaller mobilities.

### (c) The width of the dividing line

A second criterion compares the mean free path $l=v\tau$ with the wavelength. A wave needs roughly $kl>1$ for its wavevector $k$ to be meaningful. With $\hbar k=mv$,

$$kl=\frac{mv}{\hbar}\,v\tau=\frac{mv^2\tau}{\hbar}=\frac{2E\tau}{\hbar}.$$

Define $s=\tau kT/\hbar=\mu/\mu_{\min}$. The mean thermal energy is $3kT/2$, so the mean of $kl$ is $3s$. The energy criterion puts the edge at $s=1$, while the wavelength criterion puts it at $s=1/3$.

The spread of thermal energies softens the edge further. With $x=E/kT$, the condition $kl<1$ means $x<1/(2s)$. The number of carriers per unit $x$ is proportional to $\sqrt{x}\,e^{-x}$, so the fraction with $kl<1$ is

$$\frac{\int_0^{1/2s}x^{1/2}e^{-x}dx}{\int_0^\infty x^{1/2}e^{-x}dx}.$$

For their share of the current, $x^{1/2}$ becomes $x^{3/2}$: the field shifts the occupation in proportion to velocity, and the current contains another factor of velocity, giving $v^2\propto x$. The results for constant $\tau$ are:

- At $s=1/3$, 61% of carriers and 30% of the current have $kl<1$.
- At $s=1$, the shares are 20% and 4%.
- At $s=3$, they are 5% and 0.3%.

I therefore call $s>3$ "band", $1/3<s<3$ "borderline", and $s<1/3$ "below". The lower boundary follows from mean $kl=1$; the upper one is a convention that places the same factor on the other side of $s=1$.

### (d) Silicon

Silicon has six equivalent electron valleys, in pairs along the three crystal axes. Rough masses are $m_l=0.92\,m_0$ along a valley's axis and $m_t=0.19\,m_0$ across it. For a field along one crystal axis, one third of the electrons respond with $m_l$ and two thirds with $m_t$. Since mobility contains $1/m$, the inverse masses are averaged:

$$\frac{m_0}{m_c}=\frac13\left(\frac1{0.92}+\frac2{0.19}\right)=3.87,\qquad m_c=0.258\,m_0.$$

The line is $44.8/0.258\approx173$ cm²/Vs. A rough mobility for lightly doped silicon at 300 K is 1400 cm²/Vs, so

$$s=\frac{1400}{173}\approx8.1,\qquad \tau\approx8.1\times25.5\ \mathrm{fs}\approx206\ \mathrm{fs}.$$

The level width is $25.85/8.1\approx3.2$ meV, well below $kT$. The rms speed $\sqrt{3kT/m_c}=2.3\times10^7$ cm/s gives a mean free path of 47 nm. For an isotropic carrier of mass $m_c$ at this speed, the reduced wavelength $\hbar/(m_cv)$ is 1.95 nm; the actual wavevectors depend on direction within each valley. Their ratio is about 24, equal to $3s$ as required.

### A few cases at 300 K

All masses and mobilities below are rough inputs, so the values of $s$ are estimates too.

| Carriers | $m/m_0$ | $\mu$ (cm²/Vs) | $\mu_{\min}$ (cm²/Vs) | $s$ | Class |
|---|---:|---:|---:|---:|---|
| Si electrons | 0.26 | 1400 | 173 | 8.1 | band |
| GaAs electrons | 0.067 | 8000 | 668 | 12 | band |
| Si holes | 0.40 | 450 | 112 | 4.0 | band |
| Cu₂O holes | 0.60 | 100 | 75 | 1.3 | borderline |
| CH₃NH₃PbI₃ electrons | 0.20 | 60 | 224 | 0.27 | below |
| Rubrene holes | 0.74 | 10 | 61 | 0.16 | below |
| SrTiO₃ electrons | 1.0 | 6 | 45 | 0.13 | below |
| Fe₂O₃ electrons | 1.0 | 0.1 | 45 | 0.002 | below |

If the product $m\mu$ is halved, Si holes become borderline. If it is doubled, CH₃NH₃PbI₃ becomes borderline. The other six entries keep their class under either change, rubrene only barely: doubled, it reaches $s=0.328$, just under $1/3$.

This perovskite has a larger mobility than the free-mass line of 45 cm²/Vs, yet it falls below its own line because its carriers are light. For these inputs, comparing it with 45 would give "borderline" instead of "below". The case is close: a mass of $0.25\,m_0$ would make it borderline on its own line too.

For Fe₂O₃ the formula $l=v\tau$ gives 0.007 nm, far smaller than an atom. Free flight between collisions has lost its meaning there. This rules out the simple picture for the chosen inputs, but does not identify its replacement. Hopping needs separate evidence.

### What can move the estimate

**Traps.** Suppose a carrier is free for only a fraction $\theta$ of the time, and capture by traps is much rarer than ordinary collisions. Its drift mobility, averaged over many trapping events, is then $\theta\mu$. The criterion applies to $\mu$, so a low measured value may reflect trapping rather than a short $\tau$.

**Energy-dependent collisions.** If $\tau\propto E^r$, mobility measures the current-weighted average

$$\bar\tau=\frac{\int_0^\infty x^{3/2}\tau(x)e^{-x}dx}{\int_0^\infty x^{3/2}e^{-x}dx}.$$

For $r=-1/2$, a common model of acoustic-phonon scattering, $\tau$ at $E=kT$ is 1.33 times $\bar\tau$. For $r=3/2$, a simple model of charged-impurity scattering, it is 0.22 times $\bar\tau$. A mobility of 1400 cm²/Vs set by the latter law alone would correspond to $s\approx1.8$ at $E=kT$. This shows only the size of the effect. Screening softens the power law, added impurities also lower the mobility itself, and this $\tau$ is a momentum time, not a level lifetime (see the next paragraph). The silicon example assumes doping light enough that impurities add little scattering.

**Small-angle collisions.** Suppose each collision preserves an average fraction $c=\langle\cos\theta_s\rangle$ of the forward velocity, where $\theta_s$ is the scattering angle. Summing the remaining velocity over successive flights gives a momentum time

$$\tau_m=\tau(1+c+c^2+\cdots)=\frac{\tau}{1-c}.$$

Mobility measures $\tau_m$, while level width depends on $\tau$. For deflections spread uniformly in solid angle up to 30° from the forward direction, $c=(1+\cos30^\circ)/2$ and $\tau_m/\tau=14.9$. A high mobility could then hide a broad level. This argument needs distinct, short collisions. In a weak potential that varies slowly over many wavelengths, as from dilute screened charges, a carrier is deflected gradually while its local energy stays well defined, and a count of such deflections should not be read as a level width.

**Narrow bands.** Consider a chain with spacing $a$ and energy $E=-2J\cos ka$. Near its minimum $E\approx-2J+Ja^2k^2$, so $m=\hbar^2/(2Ja^2)$. Velocity memory decays as $e^{-t/\tau}$, which gives the diffusion constant $D=\langle v^2\rangle\tau$. In equilibrium, drift balances diffusion, $\mu nF=D\,dn/dx$, with $n\propto e^{eFx/kT}$. Hence $\mu=eD/kT=e\tau\langle v^2\rangle/kT$.

Here $v=(2Ja/\hbar)\sin ka$. Write $y=2J/kT$ and $q=ka$. Integration by parts over one period gives

$$\int\sin^2q\,e^{y\cos q}dq=\frac1y\int\cos q\,e^{y\cos q}dq .$$

Dividing by $\int e^{y\cos q}dq$ gives $\langle\sin^2q\rangle=I_1(y)/[yI_0(y)]$, where $I_0$ and $I_1$ are modified Bessel functions. Therefore

$$\mu=\frac{e\tau}{m}\,\frac{I_1(2J/kT)}{I_0(2J/kT)}.$$

Rough rubrene values, $J=0.10$ eV and $a=0.72$ nm, give the tabulated mass and a factor of 0.93. The inferred $\tau$ rises by only 7%, to $s=0.176$, and the class is unchanged, although doubling this value would cross $1/3$. The edge at $1/3$ is itself a three-dimensional result: on this chain the mean of $kl$ is about $s$, not $3s$. For $J=0.01$ eV the factor is 0.36. Once the bandwidth $4J$ is smaller than $kT$, the level width must be compared with $4J$ instead.

### Silicon in use

At a carrier density of $10^{14}$ cm⁻³, Fermi statistics raise the mean energy by less than one part in a million; at $10^{19}$ cm⁻³ the rise is 6%. In a strongly degenerate gas the conducting carriers lie near the Fermi energy $E_F$, measured from the band edge, and $kl=2E_F\tau/\hbar$ replaces the thermal estimate.

The energy gained from the field in one collision time is $eFv_d\tau=mv_d^2$. At 100 V/cm this is about $10^{-4}kT$, so heating is small unless energy loss takes thousands of collisions. At 400 K, a rough $T^{-2.4}$ law lowers the mobility to about 700 cm²/Vs. The line also falls, to 130 cm²/Vs, leaving $s\approx5.4$.

A transistor channel breaks the bulk assumption more seriously. Confinement against the interface, through stronger phonon scattering as well as surface roughness, can reduce its electron mobility to a rough 300 cm²/Vs. If motion along the channel has mass $m_t$, the line is 236 cm²/Vs and $s\approx1.3$. Some electrons occupy valleys with a heavier mass along the channel, which raises $s$ slightly. The bulk result "band" then becomes "borderline". This classification assumes a nondegenerate channel, but a mobility this low can go with a high sheet density, at which the electrons of the lowest subband begin to be degenerate. At fixed $\tau$, degeneracy raises their typical energy and $kl$. Stronger surface scattering at high density shortens $\tau$, however, so the net effect has to be calculated for the device in question. Confinement to two dimensions also changes the thermal averages, so this last figure gives only the scale.

## Computed results

```
Level width x lifetime / hbar (diagonalized): 1.007
Simulated mobility / (e tau/m): 1.016
kT at 300 K: 25.85 meV
hbar/kT at 300 K: 25.46 fs
Mobility line, free mass, 300 K: 44.78 cm^2/Vs
Same in Gaussian units: 1.3425e+04 cm^2/(statV s)
Line, free mass, 77 K: 174.5 cm^2/Vs
Line, free mass, 400 K: 33.6 cm^2/Vs
s=0.333: mean kl 1.0; share with kl<1: carriers 0.6084, current 0.3000
s=1.000: mean kl 3.0; share with kl<1: carriers 0.1987, current 0.0374
s=3.000: mean kl 9.0; share with kl<1: carriers 0.0464, current 0.0030
Si masses (rough): long 0.92, trans 0.19 m0
Si conductivity mass: 0.2583 m0
Si mobility (rough input): 1400 cm^2/Vs
Si mobility line: 173.4 cm^2/Vs
Si tau: 205.6 fs; s = 8.08
Si level width: 3.20 meV
Si rms thermal speed: 2.298e+07 cm/s
Si mean free path: 47.3 nm
Si reduced thermal wavelength: 1.95 nm
Line with Si long / trans mass alone: 48.7 / 235.7 cm^2/Vs
tau~E^(-0.5): tau(E=kT) / mobility tau = 1.329
tau~E^(1.5): tau(E=kT) / mobility tau = 0.222
30-degree cone: momentum time / lifetime = 14.93
Si density-of-states mass, six valleys: 1.061 m0
Si effective density of states: 2.74e+19 cm^-3
Mean-energy excess at 1e+14 cm^-3: 6.4e-07
Mean-energy excess at 1e+19 cm^-3: 0.064
Field energy gain per tau / kT at 100 V/cm: 1.1e-04
Si at 400 K, mobility ~T^-2.4 (rough): 702 cm^2/Vs, s = 5.40
Rubrene rough J 0.10 eV, spacing 0.72 nm: mass 0.735 m0
Finite-band mobility factor, J=0.10 eV: 0.933
Finite-band mobility factor, J=0.01 eV: 0.360
Material: mass/m0; mu, line (cm^2/Vs); s; path (nm); class [s halved, s doubled]
Si electrons: 0.258; 1400, 173.4; 8.08; 47; band [band, band]
Ge electrons: 0.120; 4000, 373.2; 10.7; 92; band [band, band]
GaAs electrons: 0.067; 8000, 668.4; 12; 1.4e+02; band [band, band]
GaN electrons: 0.200; 1000, 223.9; 4.47; 30; band [borderline, band]
Si holes: 0.400; 450, 112.0; 4.02; 19; band [borderline, band]
Cu2O holes: 0.600; 100, 74.6; 1.34; 5.1; borderline [borderline, borderline]
CH3NH3PbI3 electrons: 0.200; 60, 223.9; 0.268; 1.8; below [below, borderline]
rubrene holes: 0.735; 10, 60.9; 0.164; 0.57; below [below, below]
SrTiO3 electrons: 1.000; 6, 44.8; 0.134; 0.4; below [below, below]
Fe2O3 electrons: 1.000; 0.1, 44.8; 0.00223; 0.0066; below [below, below]
```
